**Anthracene's bright deep-ultraviolet band from two coupled excitations**

The program studies the excitations i→j′ and j→i′, where i is the HOMO, j its lower partner and a prime marks the antibonding pairing partner. In the PPP model both have energy D and the same dipole, and their coupling W puts a bright state at D + W and a dark one at D − W. The program asserts the orbital pairing, the closed Hückel dipoles, and the agreement of the singles matrix elements and long-axis dipoles of nine frontier configurations with a many-electron calculation on determinants. It also asserts that the dark state stays dark among all single excitations and in the random-phase approximation. The output places the bright state at 244 nm with f = 2.84, and the first short-axis state at 358 nm with f = 0.31. In a Hartree-Fock/6-31G calculation limited to π excitations, where pairing is not imposed, the lower combination of the pair keeps 0.007% of the squared dipole. Further output gives the absorption of a dyed film, computed with f = 2.84 although the random-phase approximation gives only 2.07, and the sizes of several neglected effects, some of which shift the band by amounts comparable with its assumed width.

## Numerical verification

```python
"""
RESULT UNDER TEST: in anthracene the excitations i->j' and j->i' are degenerate
(exactly in the PPP model, nearly in an ab initio model). Their in-phase sum,
at D+W, collects the long-axis strength; their difference, at D-W, is dark.
i = HOMO, j = its lower partner, prime = antibonding pairing partner,
s = sublattice sign, rho = s*C_i*C_j, rho0 = C_i*C_j,
W = 2(rho|rho) - (rho0|rho0), D = energy of either single configuration.
x = long axis, y = short axis; f = (2/3) E |M|^2 in atomic units.
PPP energies are in eV, dipoles in bohr (units of e*bohr).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, lib
from pyscf.fci import direct_spin1 as fci

HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10   # angstrom
COULOMB = HARTREE * BOHR                                # eV angstrom
HC = const.h * const.c / const.e * 1e9                  # eV nm

# ---------- geometry: three regular hexagons ----------
bond = 1.40
points = set()
for centre in (-1, 0, 1):
    for k in range(6):
        angle = np.pi / 6 + k * np.pi / 3
        px = np.sqrt(3) * centre + np.cos(angle)
        points.add((round(px, 8) + 0.0, round(np.sin(angle), 8) + 0.0))
pos = bond * np.array(sorted(points))
n = len(pos)
assert n == 14
dist = np.linalg.norm(pos[:, None] - pos[None], axis=2)
adjacent = (abs(dist - bond) < 0.01).astype(float)
xy = pos / BOHR
nocc = n // 2
HOMO = nocc - 1

# ---------- Hueckel orbitals and closed-form dipoles ----------
e_h, c_h = np.linalg.eigh(-adjacent)
s = np.sign(c_h[:, 0] * c_h[:, -1])
assert np.all(adjacent * (s[:, None] * s[None] + 1) == 0)
amp2 = 1 / (4 * (3 + np.sqrt(2)))
mx_closed = np.sqrt(1.5 * amp2) * (3 * np.cos(np.pi/8) + np.sin(np.pi/8))
my_closed = 2 * amp2 * (3 + 2 * np.sqrt(2))
pair_x = [np.sum(s * c_h[:, HOMO] * c_h[:, k] * pos[:, 0]) / bond
          for k in (HOMO - 1, HOMO - 2)]
my_num = abs(np.sum(s * c_h[:, HOMO]**2 * pos[:, 1])) / bond
assert abs(e_h[HOMO - 1] - e_h[HOMO - 2]) < 1e-7
assert abs(np.linalg.norm(pair_x) - mx_closed) < 1e-6
assert abs(my_num - my_closed) < 1e-6

# ---------- PPP self-consistent field and singles matrices ----------
U_SITE, HOP = 11.0, -2.4
gamma = COULOMB / (dist + COULOMB / U_SITE)


def ppp_scf(hop, site_shift):
    core = hop * adjacent + np.diag(site_shift)
    c = np.linalg.eigh(core)[1]
    dens = 2 * c[:, :nocc] @ c[:, :nocc].T
    for _ in range(1000):
        charge = np.diag(dens)
        fock = core - 0.5 * dens * gamma
        fock = fock + np.diag(gamma @ (charge - 1) + U_SITE)
        e, c = np.linalg.eigh(fock)
        new = 2 * c[:, :nocc] @ c[:, :nocc].T
        error = abs(new - dens).max()
        dens = 0.5 * (dens + new)
        if error < 1e-12:
            break
    assert error < 1e-10
    return e, c


def repulsion(c):
    prod = (c[:, :, None] * c[:, None, :]).reshape(n, n * n)
    return (prod.T @ gamma @ prod).reshape(n, n, n, n)


def singles_matrix(e_occ, e_vir, ovov, oovv):
    size = len(e_occ) * len(e_vir)
    a = (2 * ovov - oovv.transpose(0, 2, 1, 3)).reshape(size, size)
    return a + np.diag((e_vir[None] - e_occ[:, None]).ravel())


def ppp_singles(e, c):
    eri = repulsion(c)
    o, v = slice(0, nocc), slice(nocc, n)
    a = singles_matrix(e[o], e[v], eri[o, v, o, v], eri[o, o, v, v])
    dip = np.array([(c[:, o].T @ (xy[:, k, None] * c[:, v])).ravel()
                    for k in (0, 1)]) * np.sqrt(2)
    return a, dip, eri


def strength(e_ev, m):
    return 2 / 3 * e_ev / HARTREE * np.sum(np.asarray(m)**2, axis=0)


e, c = ppp_scf(HOP, np.zeros(n))
middle = 0.5 * (e[HOMO] + e[HOMO + 1])
for k in range(nocc):                     # computed orbitals must pair
    image = s * c[:, k]
    assert abs(abs(image @ c[:, n - 1 - k]) - 1) < 1e-7
    assert abs(e[k] + e[n - 1 - k] - 2 * middle) < 1e-8
    c[:, n - 1 - k] = image               # fixes only the free overall sign
A, dip, eri = ppp_singles(e, c)

# partner orbital: highest one with a long-axis dipole to the LUMO
j = max(k for k in range(HOMO)
        if abs(dip[0].reshape(nocc, nocc)[k, 0]) > 0.3)
assert j >= HOMO - 2
first = HOMO * nocc + (HOMO - j)          # i -> j'
second = j * nocc                         # j -> i'
rho0 = c[:, HOMO] * c[:, j]
rho = s * rho0
K_signed, K_plain = rho @ gamma @ rho, rho0 @ gamma @ rho0
W = 2 * K_signed - K_plain
D = e[n - 1 - j] - e[HOMO] + 2 * K_signed - c[:, HOMO]**2 @ gamma @ c[:, j]**2
M_single = abs(np.sqrt(2) * rho @ xy[:, 0])
assert W > 0

# ---------- the same elements from many-electron determinants ----------
act = np.arange(HOMO - 2, HOMO + 4)
g = eri[np.ix_(act, act, act, act)]
h1 = np.diag(e[act]) - sum(2 * g[:, :, k, k] - g[:, k, k, :] for k in range(3))
norb, nel = 6, (3, 3)
h2 = fci.absorb_h1e(h1, g, norb, nel, 0.5)
H = np.array([fci.contract_2e(h2, u.reshape(20, 20), norb, nel).ravel()
              for u in np.eye(400)])
assert abs(H - H.T).max() < 1e-9
hf_state = np.zeros((20, 20))
hf_state[0, 0] = 1
x_act = c[:, act].T @ (xy[:, 0, None] * c[:, act])
configs, index = [], []
for i_occ in range(3):
    for a_vir in range(3):
        op = np.zeros((6, 6))
        op[i_occ, 3 + a_vir] = op[3 + a_vir, i_occ] = 1
        vec = fci.contract_1e(op, hf_state, norb, nel).ravel() / np.sqrt(2)
        configs.append(vec)
        index.append((HOMO - 2 + i_occ) * nocc + a_vir)
configs = np.array(configs)
A_det = configs @ H @ configs.T - H[0, 0] * np.eye(9)
A_act = A[np.ix_(index, index)]
assert abs(A_det - A_act).max() < 1e-8
x_hf = fci.contract_1e(x_act, hf_state, norb, nel).ravel()
assert abs(configs @ x_hf - dip[0, index]).max() < 1e-8
where = [index.index(first), index.index(second)]
pair_e, pair_u = np.linalg.eigh(A_det[np.ix_(where, where)])
pair_m = pair_u.T @ (configs @ x_hf)[where]
assert np.allclose(pair_e, [D - W, D + W], atol=1e-8)
assert abs(pair_m[0]) < 1e-7
assert abs(abs(pair_m[1]) - np.sqrt(2) * M_single) < 1e-7

# ---------- all single excitations ----------
swap = np.array([(HOMO - a) * nocc + (HOMO - i)
                 for i in range(nocc) for a in range(nocc)])
assert abs(A[np.ix_(swap, swap)] - A).max() < 1e-8
E, X = np.linalg.eigh(A)
M = dip @ X
f = strength(E, M)
bright = np.argmax(abs(M[0]))
plus_weight = (X[first] + X[second])**2 / 2
minus_weight = (X[first] - X[second])**2 / 2
dark = np.argmax(minus_weight)
la = np.argmax(X[HOMO * nocc]**2)
assert plus_weight[bright] > 0.5 and minus_weight[dark] > 0.5
assert f[dark] < 1e-10 and E[dark] < E[bright]
assert abs(M[1, la]) > 100 * abs(M[0, la]) and E[la] < 0.8 * E[bright]
assert f[bright] > 3 * f[la] and 206 < HC / E[bright] < 288

# ---------- ground-state correlation: RPA ----------
ovov = eri[:nocc, nocc:, :nocc, nocc:]
B = (2 * ovov - ovov.transpose(0, 3, 2, 1)).reshape(A.shape)
q, Q = np.linalg.eigh(A - B)
assert q.min() > 0
root = Q @ np.diag(np.sqrt(q)) @ Q.T
w2, Z = np.linalg.eigh(root @ (A + B) @ root)
assert w2.min() > 0
E_rpa = np.sqrt(w2)
M_rpa = dip @ root @ Z / np.sqrt(E_rpa)
f_rpa = strength(E_rpa, M_rpa)
b_rpa = np.argmax(abs(M_rpa[0]))
XY = root @ Z
d_rpa = np.argmax((XY[first] - XY[second])**2 / E_rpa)
assert f_rpa[d_rpa] < 1e-9

# ---------- multiple excitations within six frontier orbitals ----------
e_ci, u_ci = np.linalg.eigh(H)
x_ground = fci.contract_1e(x_act, u_ci[:, 0].reshape(20, 20), norb, nel)
m_ci = u_ci.T @ x_ground.ravel()
m_ci[0] = 0
b_ci = np.argmax(abs(m_ci))
E_ci = e_ci[b_ci] - e_ci[0]
e_small, u_small = np.linalg.eigh(A_act)
m_small = dip[0, index] @ u_small
b_small = np.argmax(abs(m_small))

# ---------- substituent at carbon 9 and change of hopping ----------
shift = np.zeros(n)
shift[np.argmin(abs(pos[:, 0]) + abs(pos[:, 1] - bond))] = 1.0
A_sub, dip_sub, _ = ppp_singles(*ppp_scf(HOP, shift))
E_sub, X_sub = np.linalg.eigh(A_sub)
M_sub = dip_sub @ X_sub
b_sub = np.argmax(abs(M_sub[0]))
fx_sub = strength(E_sub, M_sub[:1])
leak = fx_sub[E_sub < E_sub[b_sub] - 0.2].max()
A_hop, dip_hop, _ = ppp_singles(*ppp_scf(HOP - 0.1, np.zeros(n)))
E_hop, X_hop = np.linalg.eigh(A_hop)
E_hop_b = E_hop[np.argmax(abs(dip_hop[0] @ X_hop))]

# ---------- ab initio pi-only singles: pairing is not imposed ----------
atoms = [('C', (p[0], p[1], 0.0)) for p in pos]
for k in range(n):
    near = np.flatnonzero(adjacent[k])
    if len(near) == 2:
        out = pos[k] - pos[near].mean(axis=0)
        hpos = pos[k] + 1.09 * out / np.linalg.norm(out)
        atoms.append(('H', (hpos[0], hpos[1], 0.0)))
mol = gto.M(atom=atoms, basis='6-31g', verbose=0)
mf = scf.RHF(mol).density_fit(auxbasis='def2-universal-jkfit')
mf.chkfile = None
mf.conv_tol = 1e-9
mf.kernel()
assert mf.converged
pz = np.array([k for k, lab in enumerate(mol.ao_labels()) if 'pz' in lab])
pz_part = np.sum(mf.mo_coeff[pz]**2, axis=0)
is_pi = pz_part > 0.5 * np.sum(mf.mo_coeff**2, axis=0)
po = np.flatnonzero(is_pi & (mf.mo_occ > 0))
pv = np.flatnonzero(is_pi & (mf.mo_occ == 0))
assert len(po) == 7 and len(pv) == 21
co, cv = mf.mo_coeff[pz][:, po], mf.mo_coeff[pz][:, pv]
ovov_ab, oovv_ab = 0, 0
for packed in mf.with_df.loop():
    full = lib.unpack_tril(np.asarray(packed))[:, pz][:, :, pz]
    lov, loo, lvv = co.T @ full @ cv, co.T @ full @ co, cv.T @ full @ cv
    ovov_ab = ovov_ab + np.tensordot(lov, lov, axes=(0, 0))
    oovv_ab = oovv_ab + np.tensordot(loo, lvv, axes=(0, 0))
A_ab = HARTREE * singles_matrix(mf.mo_energy[po], mf.mo_energy[pv],
                                ovov_ab, oovv_ab)
r_ao = mol.intor('int1e_r')[:2][:, pz][:, :, pz]
d_ab = np.sqrt(2) * (co.T @ r_ao @ cv)
j_ab = max(k for k in range(6) if abs(d_ab[0, k, 0]) > 0.3)
v_ab = min(k for k in range(1, 21) if abs(d_ab[0, 6, k]) > 0.3)
two = [6 * 21 + v_ab, j_ab * 21]
d_flat = d_ab.reshape(2, -1)
sign = np.sign(d_flat[0, two])
block = A_ab[np.ix_(two, two)] * np.outer(sign, sign)
m1, m2 = abs(d_flat[0, two])
delta, W_ab = block[0, 0] - block[1, 1], block[0, 1]
split = np.hypot(delta, 2 * W_ab)
low_formula = 0.5 * (m1**2 + m2**2
                     - (delta * (m1**2 - m2**2) + 4 * W_ab * m1 * m2) / split)
u2 = np.linalg.eigh(block)[1]
low_direct = (u2[:, 0] @ [m1, m2])**2
assert abs(low_formula - low_direct) < 1e-8
low_share = low_direct / (m1**2 + m2**2)
assert W_ab > 0 and abs(delta) < 2 * W_ab and low_share < 0.1
E_ab, X_ab = np.linalg.eigh(A_ab)
M_ab = d_flat @ X_ab
f_ab = strength(E_ab, M_ab)
b_ab = np.argmax(abs(M_ab[0]))
dark_ab = np.argmax(((u2[:, 0] * sign) @ X_ab[two])**2)
assert f_ab[dark_ab] < 0.05 * f_ab[b_ab] and E_ab[dark_ab] < E_ab[b_ab]

# ---------- film absorption and its sum rule ----------
damp = 0.1


def line(w):
    return damp * w**2 / ((1 - w**2)**2 + damp**2 * w**2)


area = quad(line, 0, 3, points=[1], limit=200)[0] + quad(line, 3, np.inf)[0]
assert abs(area - np.pi / 2) < 1e-6
fwhm, conc, thick, index_film = 0.30, 0.10, 300.0, 1.7
sigma_area = const.e**2 * f[bright] / (4 * const.epsilon_0 * const.m_e * const.c)
width_hz = fwhm * const.e / const.h * np.sqrt(np.pi / (4 * np.log(2)))
sigma = sigma_area / width_hz                         # m^2
molar = sigma * 1e4 * const.N_A / (1000 * np.log(10))
alpha = sigma * conc * 1000 * const.N_A * 1e-6        # 1/um
transmission = np.exp(-alpha * thick * 1e-3)


def gauss(detuning):
    return np.exp(-4 * np.log(2) * (detuning / fwhm)**2)


# local field: perturb the Clausius-Mossotti relation by a weak absorber
local = ((index_film**2 + 2) / 3)**2 / index_film
tiny = 1e-6
cm = (index_film**2 - 1) / (index_film**2 + 2) + 1j * tiny
n_complex = np.sqrt((1 + 2 * cm) / (1 - cm))
assert abs(n_complex.imag / (1.5 * tiny) - local) < 1e-5

# reaction field of a dipole in a sphere, from the boundary conditions
radius = 4.5 / BOHR
eps = index_film**2
react = np.linalg.solve([[radius, radius**-2], [1, -2 * eps * radius**-3]],
                        [radius**-2, -2 * radius**-3])[0]
react_formula = 2 * (eps - 1) / ((2 * eps + 1) * radius**3)
assert abs(react / react_formula - 1) < 1e-10
env_shift = -react * M[0, bright]**2 * HARTREE

# ---------- output ----------


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input bond length", bond, "angstrom", 2)
show("Input hopping t", HOP, "eV", 2)
show("Input on-site repulsion U", U_SITE, "eV", 2)
show("Hueckel long-axis spatial dipole / bond length", mx_closed, "", 4)
show("Hueckel short-axis spatial dipole / bond length", my_closed, "", 4)
print(f"PPP partner orbital j: HOMO-{HOMO - j}")
show("PPP (rho|rho)", K_signed, "eV")
show("PPP (rho0|rho0)", K_plain, "eV")
show("PPP pair D", D, "eV")
show("PPP pair W", W, "eV")
show("PPP pair lower energy D-W", D - W, "eV")
show("PPP pair upper energy D+W", D + W, "eV")
show("PPP dipole of one configuration", M_single, "e bohr")
show("PPP dipole of in-phase pair", abs(pair_m[1]), "e bohr")
show("PPP f of in-phase pair alone", strength(D + W, [pair_m[1]]))
for name, k in (("first short-axis", la), ("dark", dark), ("bright", bright)):
    print(f"PPP all singles, {name} state: {E[k]:.3f} eV, "
          f"{HC / E[k]:.1f} nm, f = {abs(f[k]):.4f}")
show("HOMO-LUMO weight in first short-axis state", X[HOMO * nocc, la]**2)
show("In-phase pair weight in bright state", plus_weight[bright])
show("Out-of-phase pair weight in dark state", minus_weight[dark])
show("Bright-state dipole, all singles", abs(M[0, bright]), "e bohr")
show("Bright / first-band oscillator strength", f[bright] / f[la], "", 2)
show("RPA bright energy", E_rpa[b_rpa], "eV")
show("RPA bright f", f_rpa[b_rpa])
show("Six-orbital singles bright energy", e_small[b_small], "eV")
show("Six-orbital full CI bright energy", E_ci, "eV")
show("Six-orbital singles bright dipole", abs(m_small[b_small]), "e bohr")
show("Six-orbital full CI bright dipole", abs(m_ci[b_ci]), "e bohr")
show("9-site shift +1 eV: bright energy", E_sub[b_sub], "eV")
show("9-site shift +1 eV: bright long-axis f", fx_sub[b_sub])
show("9-site shift +1 eV: largest long-axis f well below bright", leak, "", 4)
show("Bright shift for t more negative by 0.1 eV", E_hop_b - E[bright], "eV")
show("Ab initio configuration HOMO->partner", block[0, 0], "eV")
show("Ab initio configuration partner->LUMO", block[1, 1], "eV")
show("Ab initio coupling W", W_ab, "eV")
print(f"Ab initio configuration dipoles: {m1:.3f}, {m2:.3f} e bohr")
show("Ab initio pair: lower-state share of M^2", 100 * low_share, "%", 4)
print(f"Ab initio pi singles, weak state: {E_ab[dark_ab]:.3f} eV, "
      f"f = {f_ab[dark_ab]:.5f}")
print(f"Ab initio pi singles, bright state: {E_ab[b_ab]:.3f} eV, "
      f"f = {f_ab[b_ab]:.3f}")
print(f"Film inputs: FWHM {fwhm:.2f} eV, dye {conc:.2f} mol/L, "
      f"thickness {thick:.0f} nm, index {index_film:.1f}")
show("Peak molar absorptivity", molar, "L/(mol cm)", 0)
show("Film absorption coefficient at band peak", alpha, "1/um", 2)
show("Film single-pass transmission at band peak", 100 * transmission, "%", 1)
show("Photon energy at 248 nm", HC / 248, "eV")
show("Gaussian factor at 248 nm, PPP band centre", gauss(E[bright] - HC / 248))
show("Gaussian factor for 0.10 eV detuning", gauss(0.10))
show("Lorentz local-field factor neglected in film", local, "", 2)
show("Point-dipole reaction-field shift, 4.5 angstrom sphere", env_shift, "eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Input bond length: 1.40 angstrom
Input hopping t: -2.40 eV
Input on-site repulsion U: 11.00 eV
Hueckel long-axis spatial dipole / bond length: 0.9194
Hueckel short-axis spatial dipole / bond length: 0.6602
PPP partner orbital j: HOMO-1
PPP (rho|rho): 0.381 eV
PPP (rho0|rho0): 0.155 eV
PPP pair D: 4.532 eV
PPP pair W: 0.607 eV
PPP pair lower energy D-W: 3.924 eV
PPP pair upper energy D+W: 5.139 eV
PPP dipole of one configuration: 3.305 e bohr
PPP dipole of in-phase pair: 4.674 e bohr
PPP f of in-phase pair alone: 2.750
PPP all singles, first short-axis state: 3.463 eV, 358.0 nm, f = 0.3097
PPP all singles, dark state: 3.718 eV, 333.4 nm, f = 0.0000
PPP all singles, bright state: 5.081 eV, 244.0 nm, f = 2.8363
HOMO-LUMO weight in first short-axis state: 0.960
In-phase pair weight in bright state: 0.982
Out-of-phase pair weight in dark state: 0.949
Bright-state dipole, all singles: 4.774 e bohr
Bright / first-band oscillator strength: 9.16
RPA bright energy: 4.886 eV
RPA bright f: 2.074
Six-orbital singles bright energy: 5.139 eV
Six-orbital full CI bright energy: 5.363 eV
Six-orbital singles bright dipole: 4.674 e bohr
Six-orbital full CI bright dipole: 4.027 e bohr
9-site shift +1 eV: bright energy: 5.087 eV
9-site shift +1 eV: bright long-axis f: 2.788
9-site shift +1 eV: largest long-axis f well below bright: 0.0254
Bright shift for t more negative by 0.1 eV: 0.146 eV
Ab initio configuration HOMO->partner: 6.288 eV
Ab initio configuration partner->LUMO: 6.304 eV
Ab initio coupling W: 1.107 eV
Ab initio configuration dipoles: 3.708, 3.675 e bohr
Ab initio pair: lower-state share of M^2: 0.0068 %
Ab initio pi singles, weak state: 4.833 eV, f = 0.00028
Ab initio pi singles, bright state: 7.250 eV, f = 5.064
Film inputs: FWHM 0.30 eV, dye 0.10 mol/L, thickness 300 nm, index 1.7
Peak molar absorptivity: 254964 L/(mol cm)
Film absorption coefficient at band peak: 5.87 1/um
Film single-pass transmission at band peak: 17.2 %
Photon energy at 248 nm: 4.999 eV
Gaussian factor at 248 nm, PPP band centre: 0.816
Gaussian factor for 0.10 eV detuning: 0.735
Lorentz local-field factor neglected in film: 1.56
Point-dipole reaction-field shift, 4.5 angstrom sphere: -0.562 eV
ALL CHECKS PASSED
```
